PERFECT-PAIRING ENERGY UNDER STRONG ORTHOGONALITY

Give every electron pair its own small set of orbitals, and the electron repulsion energy of the whole molecule becomes a double sum over Coulomb and exchange integrals. The seven problems below build the total energy, turn it into one small matrix per pair, and apply it to the two O–H bonds of H₂O. At each line marked "Predict", stop and write down your answer before you read on.

CONVENTIONS

The nuclei are clamped and the Hamiltonian is non-relativistic. Energies are in hartree (Eh). The orbitals φ_i are real, orthonormal and fixed; the pair coefficients are what we vary. The integral h_ii contains the kinetic energy and the attraction to all nuclei. With

(ij|kl) = ∫∫ φ_i(1) φ_j(1) (1/r₁₂) φ_k(2) φ_l(2) d1 d2,

we write J_ij = (ii|jj) and K_ij = (ij|ij), so that J_ii = K_ii. The nuclear repulsion is V.

Pair P owns one or two orbitals, and no orbital belongs to two pairs. Its singlet two-electron function, called a geminal, is

ψ_P = Σ_i c_i |φ_i φ̄_i|, i in P, with Σ_i c_i² = 1,

where the bar marks spin down and |…| is a normalised determinant. The occupation factor is f_i = c_i², so orbital i holds 2f_i electrons. The total function is the antisymmetrised, normalised product of all geminals. Because the orbital sets are disjoint and orthogonal, ∫ ψ_P(1,2) ψ_Q(1,3) d1 = 0 for P ≠ Q. This is strong orthogonality.

PROBLEM 1. ONE PAIR

A single pair owns φ₁ and φ₂. Find its electronic energy.

Predict: will the integral J₁₂ appear?

Solution. The function is c₁|φ₁φ̄₁| + c₂|φ₂φ̄₂|. Each determinant has the diagonal element

⟨iī|H|iī⟩ = 2h_ii + J_ii.

Between the two determinants both electrons change orbital. The one-electron part then contains an overlap ⟨φ₁|φ₂⟩ = 0 and drops out. The repulsion leaves

∫∫ φ₁(1) φ₁(2) (1/r₁₂) φ₂(1) φ₂(2) d1 d2 = (12|12) = K₁₂.

The expectation value is therefore

E_P = f₁(2h₁₁ + J₁₁) + f₂(2h₂₂ + J₂₂) + 2c₁c₂K₁₂.

J₁₂ is absent. It would need one electron in φ₁ and the other in φ₂, and neither determinant has that arrangement.

PROBLEM 2. TWO PAIRS

Add a second pair Q with its own orbitals φ_k. Find the energy of the product function.

Predict: the product expands into determinants |φ_i φ̄_i φ_k φ̄_k| with coefficients c_i c_k. Which pairs of these determinants have a non-zero matrix element?

Solution. Sort them by the number of pairs that change orbital.

(a) No pair changes. Two electrons in φ_i meet two electrons in φ_k. That makes four Coulomb terms, and two of the four encounters have equal spins and so carry an exchange term. The diagonal element is

2h_ii + J_ii + 2h_kk + J_kk + w_ik, with w_ik = 4J_ik − 2K_ik.

(b) One pair changes, from φ_i to φ_j. Two spin orbitals differ. The Slater–Condon rules give K_ij, whatever orbital the other pair occupies.

(c) Both pairs change. Four spin orbitals differ, and a Hamiltonian with one- and two-electron terms gives zero.

Now weight these elements with the coefficients. In (a) the weight is f_i f_k. In (b) it is c_i c_j f_k, and the sum over k gives Σ_k f_k = 1, so the spectator pair disappears. Hence

E_PQ = E_P + E_Q + Σ_i Σ_k f_i f_k (4J_ik − 2K_ik), i in P, k in Q.

The two pairs feel each other through their occupation factors. The signs of the coefficients matter inside a pair and drop out between pairs.

PROBLEM 3. THE GENERAL SUM

Write the energy for any number of pairs in the form

E = V + Σ_i 2f_i h_ii + Σ_i Σ_j (a_ij J_ij + b_ij K_ij),

where i and j run independently over all orbitals.

Predict: the interaction of Problem 2 contains 4f_i f_k J_ik. What is a_ik?

Solution. With more pairs, the three cases of Problem 2 still cover every matrix element: a diagonal element sums w_ik over all pairs of pairs, a change in one pair gives K_ij, and changes in two or more pairs give zero.

In the free double sum each combination i ≠ j occurs twice, as (i,j) and as (j,i). Every coefficient with i ≠ j is therefore half of what a sum over distinct combinations shows:

• same orbital: a_ii = f_i, b_ii = 0
• same pair, i ≠ j: a_ij = 0, b_ij = c_i c_j
• different pairs: a_ij = 2f_i f_j, b_ij = −f_i f_j

So a_ik = 2f_i f_k. This list, with the energy expression above it, is the perfect-pairing energy.

Check a limit. Let each pair own one orbital, so that every f_i = 1. The double sum becomes Σ_i J_ii + Σ_{i≠j} (2J_ij − K_ij). Since J_ii = K_ii, this equals Σ_i Σ_j (2J_ij − K_ij), the closed-shell electron-repulsion energy of a single determinant. A doubly occupied orbital thus fits the scheme as a pair with one orbital and f = 1.

PROBLEM 4. THE BEST COEFFICIENTS

Hold all pairs except P fixed. Find the coefficients c₁, c₂ of P that minimise E. Assume K₁₂ > 0, which holds when the product φ₁φ₂ is not zero everywhere, since K₁₂ is twice the Coulomb self-energy of that charge distribution.

Predict: do c₁ and c₂ have equal or opposite signs?

Solution. Collect the terms of E that contain c₁ or c₂. They form the quadratic expression

c₁²H₁₁ + c₂²H₂₂ + 2c₁c₂K₁₂,

with

H_ii = 2h_ii + J_ii + 2 Σ_k f_k (2J_ik − K_ik), k in all other pairs.

Under c₁² + c₂² = 1 its minimum is the lower eigenvalue of the two-by-two matrix with diagonal H₁₁, H₂₂ and off-diagonal K₁₂. Define

g = H₂₂ − H₁₁ and S = √(g² + 4K₁₂²).

The lower eigenvalue is

ε_P = H₁₁ − ½(S − g).

The first row of the eigenvalue equation gives c₂/c₁ = −(S − g)/(2K₁₂). This ratio is negative, so the signs are opposite: the coupling term 2c₁c₂K₁₂ then lowers the energy. Squaring the ratio and using 4K₁₂² = (S − g)(S + g) gives f₂/f₁ = (S − g)/(S + g), and with f₁ + f₂ = 1

f₂ = ½(1 − g/S).

Predict once more: is the total energy the sum of all ε_P?

It is not. The matrix of P contains the full interaction of P with Q, and the matrix of Q contains it again. One copy has to be removed:

E = V + Σ_P ε_P − Σ_{P<Q} Σ_i Σ_k f_i f_k w_ik, i in P, k in Q.

For a pair with one orbital, ε_P is its single element H_ii. The formula holds once every pair is solved in the field of the final occupations. To get there, solve the pairs in turn and update the fields. Each solution minimises E with respect to one pair, so no step raises the energy.

PROBLEM 5. SEPARATED FRAGMENTS

Divide the molecule into fragments A and B at distance R. Each geminal is localised on one fragment, and its orbitals move rigidly with that fragment. Show that the minimised energy tends to E_A + E_B as R → ∞.

Predict: which terms of E connect the fragments?

Solution. There are three kinds: the repulsion between nuclei of A and nuclei of B, the attraction of electrons on one fragment to nuclei on the other (contained in h_ii), and the interpair terms f_i f_k w_ik with i on A and k on B.

The first two vanish as R → ∞, and so does J_ik, the repulsion of two distant charge distributions. For K_ik use the inequality |xy| ≤ ½(x² + y²) with x = φ_i(1)φ_k(2) and y = φ_k(1)φ_i(2). It gives 0 ≤ K_ik ≤ J_ik, so K_ik vanishes too.

All f_i lie between 0 and 1. The connecting terms are therefore bounded by a number δ(R) that does not depend on the coefficients and tends to zero. If two functions differ by at most δ everywhere, their minima differ by at most δ. At R → ∞ the function to be minimised is E_A(coefficients of A) + E_B(coefficients of B), and the minimum of such a sum is the sum of the minima. The energy is additive.

PROBLEM 6. THE TWO O–H BONDS OF H₂O

Consider one H₂O molecule of a water-vapour process gas, with equal bond lengths. Its ten electrons form five pairs. Three pairs, the oxygen 1s shell and two lone pairs, get one orbital each. Each O–H bond gets a bonding orbital b and an antibonding orbital a. The mirror plane that exchanges the bonds also exchanges their orbitals and maps the closed-shell part onto itself. Reduce the problem to one equation for n, the factor f of the antibonding orbital.

Predict: how do the three closed-shell pairs enter the two-by-two matrices?

Solution. They have f = 1, so their part of H_ii is a fixed shift of the one-electron integral:

h̃_i = h_ii + Σ_k (2J_ik − K_ik), k in the three closed-shell pairs.

The total energy splits into E = E_c + E_v. E_c holds V and the closed-shell pairs among themselves and does not depend on n. E_v is the perfect-pairing energy of the two bonds with h̃ in place of h.

Let e_b = 2h̃_b + J_bb and e_a = 2h̃_a + J_aa within one bond, and let w_bb, w_ba, w_aa be the values of w_ik from Problem 2 between an orbital of one bond and an orbital of the other. By the mirror symmetry w_ab = w_ba. If the other bond has the antibonding factor n′, then

H_bb = e_b + (1 − n′)w_bb + n′w_ba,
H_aa = e_a + (1 − n′)w_ba + n′w_aa.

The difference is linear in n′:

g = g₀ + κn′, g₀ = e_a − e_b + w_ba − w_bb, κ = w_aa + w_bb − 2w_ba.

Problem 4 gives n = F(g₀ + κn′), with F(g) = ½(1 − g/√(g² + 4K_ba²)) and K_ba the exchange integral between b and a of one bond. The other bond obeys n′ = F(g₀ + κn).

Predict: can the minimum have n ≠ n′?

The slope is F′(g) = −2K_ba²/(g² + 4K_ba²)^(3/2). For g₀ > 0 and κ > 0, its magnitude on g ≥ g₀ is largest at g₀. Subtracting the two equations gives

|n − n′| ≤ L |n − n′|, L = 2κK_ba²/(g₀² + 4K_ba²)^(3/2).

If L < 1, this forces n = n′. The same bound applied to two solutions of n = F(g₀ + κn) shows that there is one solution. The energy has a minimum, since it is continuous on a closed and bounded set of coefficients, and this solution is that minimum.

Insert n into E_v and subtract the value at n = 0, the single determinant of the same orbitals:

ΔE = 2g₀n + κn² − 4K_ba√(n(1 − n)).

The first term is the cost of promotion in two bonds, the second the coupling of the two promotions, and the third the gain from the opposite signs.

PROBLEM 7. NUMBERS FOR THE MODEL

Evaluate n and ΔE with these assumed integrals in Eh. They define a model of the two bonds, and the results belong to that model.

Within one bond:
• h̃_b = −2.45, h̃_a = −1.65
• J_bb = 0.75, J_aa = 0.80, K_ba = 0.15

Between the bonds:
• b with b: J = 0.55, K = 0.05
• b with a: J = 0.52, K = 0.03
• a with a: J = 0.52, K = 0.02

Solution. The interbond combinations are w_bb = 2.10 Eh, w_ba = 2.02 Eh and w_aa = 2.04 Eh. They give g₀ = 1.57 Eh and κ = 0.100 Eh. Both are positive, and L = 0.00110 is below 1, so the argument of Problem 6 applies.

Start from n′ = 0. The first pass gives n = F(g₀) = 0.0088856.

Predict: will self-consistency raise or lower this value?

Promotion in one bond raises g in the other, because κ > 0. F falls with g, so n must go down. The self-consistent solution is n = 0.0088758. Each antibonding orbital holds 2n = 0.0178 electrons, and the coefficients of each bond are

c_b = 0.9956, c_a = −0.09421.

Now assemble the energy. The lower eigenvalue of each bond matrix is ε = −2.06490 Eh, and the interaction between the bonds is W = 2.09859 Eh. Counting W once,

E_v = 2ε − W = −6.22840 Eh.

The single determinant of the same orbitals has 2e_b + w_bb = −6.20000 Eh. The difference is

ΔE = −0.0284 Eh = −0.773 eV for the two bonds together.

Predict: the product function combines four determinants with coefficients c_i c_k. Would free coefficients for these four give a lower energy?

They would. The full four-by-four matrix in the basis of Problem 2 has its lowest eigenvalue 2.3 × 10⁻⁷ Eh below E_v. That gap is the price of the product form in this model. It comes from κ: for κ = 0 the interbond term splits into a part for each bond, the four-by-four matrix becomes a sum of two independent two-by-two problems, and the product of their lowest eigenvectors is its lowest eigenvector.